**Thermal window and mesh size for electron mobility in silicon and GaAs**

For non-degenerate electrons in g parabolic valleys, the states below E_c = 5 kT fill the zone fraction F = g(4π/3)(2E_c)^{3/2}(m₁m₂m₃)^{1/2}/V_BZ in atomic units, where m₁, m₂, m₃ are the principal masses and V_BZ is the zone volume. Ten mean mesh spacings across the narrowest diameter require N = 10 V_BZ^{1/3}/(2k_min), where k_min is the smallest semi-axis of the pocket. With rough empirical inputs at 300 K, the output gives F ≈ 4.5×10⁻³ and N ≈ 115 for silicon, and F ≈ 8.5×10⁻⁵ and N ≈ 184 for GaAs. The program asserts that the mobility shares agree with a direct k-space sum, and that the zone fractions, including the nonparabolic one for GaAs, agree within 4% with counts over the complete periodic mesh. It also asserts, within 8% on a discretized ball, that the phonon wavevectors joining states of one pocket fill eight times its volume. Further assertions cover the energy step over one mean spacing and bound the errors of the thermal sums. For the energy-delta sum they require only that the error with ten spacings exceed five times the r = −1/2 thermal error and five times the error with thirty. On randomly displaced meshes with ten spacings across a spherical pocket, the thermal sums for relaxation times proportional to E^r, with r = 0 and r = −1/2, have rms errors below 0.1%. Sums over an energy delta function broadened by 0.005 eV have an rms error of about 5% on these meshes, which falls to about 0.02% with thirty. These figures do not carry over to a Γ-centred mesh for GaAs, where the delta sums with ten spacings are off by 20–30%, or to polar-optical scattering, for which the thermal sums with ten spacings can be off by several percent.

## Check in Python

```python
"""
Result under test: electrons within E_c = 5 kT of a parabolic band edge fill
the fraction F = g (4 pi/3) (2 E_c)^(3/2) sqrt(m1 m2 m3) / V_BZ of the zone,
and an N x N x N mesh puts ten mean spacings across the narrowest diameter
when N = 10 V_BZ^(1/3) / (2 k_min), k_min = sqrt(2 m_min E_c).
g: number of valleys; m1, m2, m3: masses in electron masses;
V_BZ = 4 (2 pi/a)^3: zone volume of an fcc crystal with cubic constant a.
The share of the mobility from below x_c kT is P(5/2 + r, x_c) for a
relaxation time proportional to E^r. Algebra is in atomic units.
Material parameters are rough two-figure empirical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.special import gammainc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
TEMPERATURE = 300.0
KT_EV = const.k * TEMPERATURE / const.e
KT = KT_EV / HARTREE_EV
WINDOW = 5.0
ACROSS = 10
ALPHA_EV = 0.6                     # GaAs nonparabolicity, 1/eV
ALPHA = ALPHA_EV * HARTREE_EV
VALLEY_POSITION = 0.85             # silicon valley, fraction of Gamma-X

MATERIALS = {
    "Si": dict(a_ang=5.4, masses=(0.92, 0.19, 0.19), valleys=6),
    "GaAs": dict(a_ang=5.7, masses=(0.067, 0.067, 0.067), valleys=1),
}


def reciprocal_vectors(a):
    direct = 0.5 * a * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
    return 2 * np.pi * np.linalg.inv(direct).T


def estimate(material, window):
    """Semi-axes, zone fraction, and unrounded mesh number."""
    a = material["a_ang"] / BOHR_ANG
    masses = np.array(material["masses"])
    cutoff = window * KT
    axes = np.sqrt(2 * masses * cutoff)
    zone = 4 * (2 * np.pi / a) ** 3
    fraction = (material["valleys"] * 4 * np.pi / 3 * (2 * cutoff) ** 1.5
                * np.sqrt(np.prod(masses)) / zone)
    mesh = ACROSS * zone ** (1 / 3) / (2 * axes.min())
    return axes, fraction, mesh


def valley_list(name):
    material = MATERIALS[name]
    if name == "GaAs":
        return [(np.zeros(3), np.array(material["masses"]))]
    a = material["a_ang"] / BOHR_ANG
    heavy, light, _ = material["masses"]
    result = []
    for axis in range(3):
        for sign in (1, -1):
            centre = np.zeros(3)
            centre[axis] = sign * VALLEY_POSITION * 2 * np.pi / a
            masses = np.full(3, light)
            masses[axis] = heavy
            result.append((centre, masses))
    return result


def count_in_zone(name, mesh, cutoff, alpha=0.0):
    """Count states below cutoff over the complete periodic mesh."""
    a = MATERIALS[name]["a_ang"] / BOHR_ANG
    b = reciprocal_vectors(a)
    shift = (0.31, 0.47, 0.13)
    total = 0
    for centre, masses in valley_list(name):
        origin = centre @ np.linalg.inv(b)
        frac = []
        for i in range(3):
            g = (np.arange(mesh) + shift[i]) / mesh - origin[i]
            frac.append(g - np.rint(g))
        for u in frac[0]:
            energy = 0.0
            for c in range(3):
                k = (u * b[0, c] + frac[1][:, None] * b[1, c]
                     + frac[2][None, :] * b[2, c])
                energy = energy + k ** 2 / (2 * masses[c])
            if alpha:
                energy = (np.sqrt(1 + 4 * alpha * energy) - 1) / (2 * alpha)
            total += int(np.count_nonzero(energy < cutoff))
    return total


# Zone volume from the primitive reciprocal vectors
for material in MATERIALS.values():
    a = material["a_ang"] / BOHR_ANG
    volume = abs(np.linalg.det(reciprocal_vectors(a)))
    assert np.isclose(volume, 4 * (2 * np.pi / a) ** 3, rtol=1e-12)

# Mobility shares from a direct k-space sum over one silicon valley octant
masses_si = np.array(MATERIALS["Si"]["masses"])
points = 120
line = (np.arange(points) + 0.5) / points
kx, ky, kz = [np.sqrt(2 * m * 25 * KT) * line for m in masses_si]
x = (kx[:, None, None] ** 2 / (2 * masses_si[0])
     + ky[None, :, None] ** 2 / (2 * masses_si[1])
     + kz[None, None, :] ** 2 / (2 * masses_si[2])) / KT
velocity2 = (kx[:, None, None] / masses_si[0]) ** 2
direct_share = {}
for r in (-0.5, 0.0, 0.5):
    weight = velocity2 * x ** r * np.exp(-x)
    direct_share[r] = weight[x < WINDOW].sum() / weight.sum()
    assert abs(direct_share[r] - gammainc(2.5 + r, WINDOW)) < 3e-3
del x, weight

# Zone fractions against complete mesh counts
results, counts = {}, {}
for name, material in MATERIALS.items():
    axes, fraction, mesh_real = estimate(material, WINDOW)
    mesh = int(np.ceil(mesh_real))
    results[name] = (axes, fraction, mesh_real, mesh)
    counts[name] = count_in_zone(name, mesh, WINDOW * KT)
    assert abs(counts[name] / (mesh ** 3 * fraction) - 1) < 0.04
    expected = np.pi / 6 * ACROSS ** 3 * axes.max() / axes.min()
    per_valley = counts[name] / material["valleys"]
    # the tolerance includes rounding the mesh number up to an integer
    assert abs(per_valley / expected - 1) < 0.07

kane = 1 + ALPHA * WINDOW * KT
fraction_kane = results["GaAs"][1] * kane ** 1.5
mesh_kane = results["GaAs"][2] / np.sqrt(kane)
count_kane = count_in_zone("GaAs", results["GaAs"][3], WINDOW * KT, ALPHA)
assert abs(count_kane / (results["GaAs"][3] ** 3 * fraction_kane) - 1) < 0.04

# Differences of states in a pocket: support of the autocorrelation
i = np.arange(64) - 32
ball = (i[:, None, None] ** 2 + i[None, :, None] ** 2
        + i[None, None, :] ** 2 <= 12 ** 2).astype(float)
autocorrelation = np.fft.ifftn(np.abs(np.fft.fftn(ball)) ** 2).real
q_ratio = np.count_nonzero(autocorrelation > 0.5) / ball.sum()
# a discretized ball misses a thin outer layer of the doubled ball
assert abs(q_ratio / 8 - 1) < 0.08

# Energy step over one mean spacing along the radius for GaAs at E = kT
mass = MATERIALS["GaAs"]["masses"][0]
spacing = 2 * results["GaAs"][0][0] / ACROSS
k_thermal = np.sqrt(2 * mass * KT)
step = ((k_thermal + spacing / 2) ** 2
        - (k_thermal - spacing / 2) ** 2) / (2 * mass)
assert np.isclose(step, 4 / ACROSS * np.sqrt(KT * WINDOW * KT), rtol=1e-10)


def pocket_points(across, shift, x_max):
    """Mesh points near a spherical pocket; lengths in mean spacings."""
    b = reciprocal_vectors(1.0)
    b = b / abs(np.linalg.det(b)) ** (1 / 3)
    radius = across / 2
    reach = int(np.ceil(1.13 * radius * np.sqrt(x_max / WINDOW))) + 2
    n = np.arange(-reach, reach + 1)
    f = np.stack(np.meshgrid(n, n, n, indexing="ij"), -1).reshape(-1, 3)
    k = (f + np.array(shift)) @ b
    energy = WINDOW * (k ** 2).sum(axis=1) / radius ** 2
    keep = energy < x_max
    return k[keep], energy[keep]


def radial_grid(across, x_max):
    radius = across / 2
    edge = radius * np.sqrt(x_max / WINDOW)
    dk = edge / 40000
    k = (np.arange(40000) + 0.5) * dk
    return k, dk, WINDOW * k ** 2 / radius ** 2


rng = np.random.default_rng(7)
shifts = rng.random((6, 3))


def smooth_error(across, r):
    k, dk, energy = radial_grid(across, 30.0)
    exact = 4 * np.pi / 3 * np.sum(k ** 4 * energy ** r * np.exp(-energy)) * dk
    errors = []
    for shift in shifts:
        kp, ep = pocket_points(across, shift, 30.0)
        value = np.sum(kp[:, 0] ** 2 * ep ** r * np.exp(-ep))
        errors.append(value / exact - 1)
    return np.sqrt(np.mean(np.square(errors)))


BROADENING_EV = 0.005


def delta_error(across):
    width = BROADENING_EV / KT_EV
    k, dk, energy = radial_grid(across, 6.0)
    errors = []
    for shift in shifts:
        _, ep = pocket_points(across, shift, 6.0)
        for target in np.linspace(0.5, 3.0, 11):
            exact = np.sum(4 * np.pi * k ** 2 * np.exp(
                -0.5 * ((energy - target) / width) ** 2)) * dk
            value = np.sum(np.exp(-0.5 * ((ep - target) / width) ** 2))
            errors.append(value / exact - 1)
    return np.sqrt(np.mean(np.square(errors)))


smooth_constant = smooth_error(ACROSS, 0.0)
smooth_acoustic = smooth_error(ACROSS, -0.5)
delta_ten = delta_error(ACROSS)
delta_thirty = delta_error(3 * ACROSS)
assert smooth_constant < 1e-6
assert smooth_acoustic < 0.01
assert delta_ten > 5 * smooth_acoustic
assert delta_ten > 5 * delta_thirty

print(f"Temperature: {TEMPERATURE:.0f} K; kT = {KT_EV:.5f} eV")
print(f"Window 5 kT = {WINDOW * KT_EV:.4f} eV")
for r in (-0.5, 0.0, 0.5):
    print(f"Mobility share below 5 kT, r = {r:+.1f}: "
          f"formula {gammainc(2.5 + r, WINDOW):.4f}, "
          f"k-space sum {direct_share[r]:.4f}")
for name, material in MATERIALS.items():
    axes, fraction, mesh_real, mesh = results[name]
    a = material["a_ang"] / BOHR_ANG
    zone = 4 * (2 * np.pi / a) ** 3
    b_vector = reciprocal_vectors(a)[0]
    b_length = np.linalg.norm(b_vector)
    chord = 2 / np.sqrt(np.sum((b_vector / b_length / axes) ** 2))
    print(f"{name}: a = {material['a_ang']} angstrom, masses = "
          f"{material['masses']} m_e, valleys = {material['valleys']}")
    print(f"{name}: zone volume = {zone / BOHR_ANG**3:.3f} angstrom^-3")
    print(f"{name}: largest, smallest semi-axis = "
          f"{axes.max() / BOHR_ANG:.4f}, {axes.min() / BOHR_ANG:.4f} "
          "angstrom^-1")
    print(f"{name}: zone fraction = {fraction:.3e} (1 part in "
          f"{1 / fraction:.0f})")
    print(f"{name}: N before rounding = {mesh_real:.1f}; mesh N = {mesh}")
    print(f"{name}: mesh points in whole zone = {mesh**3}")
    print(f"{name}: points in window, formula = {mesh**3 * fraction:.0f}, "
          f"counted = {counts[name]}")
    print(f"{name}: steps across pocket along a primitive vector = "
          f"{chord * mesh / b_length:.1f}")
for window in (3.0, 5.0, 8.0):
    _, f_si, n_si = estimate(MATERIALS["Si"], window)
    _, f_ga, n_ga = estimate(MATERIALS["GaAs"], window)
    print(f"Window {window:.0f} kT: share (r=0) {gammainc(2.5, window):.3f}; "
          f"Si F {f_si:.2e}, N {n_si:.0f}; GaAs F {f_ga:.2e}, N {n_ga:.0f}")
a_si = MATERIALS["Si"]["a_ang"] / BOHR_ANG
distance_x = (1 - VALLEY_POSITION) * 2 * np.pi / a_si
print(f"Si valley position / Gamma-X distance = {VALLEY_POSITION:.2f}")
print(f"Si valley-to-X distance = {distance_x / BOHR_ANG:.4f} angstrom^-1")
print(f"Si long semi-axis / distance to X = "
      f"{results['Si'][0].max() / distance_x:.3f}")
print(f"GaAs nonparabolicity alpha = {ALPHA_EV:.1f} eV^-1")
print(f"GaAs nonparabolic zone fraction = {fraction_kane:.3e}; "
      f"N before rounding = {mesh_kane:.1f}")
print(f"GaAs nonparabolic points counted at N = {results['GaAs'][3]}: "
      f"{count_kane}")
print(f"Phonon/electron pocket volume ratio, discretized = {q_ratio:.2f}")
print(f"GaAs phonon zone fraction (8 F) = {8 * results['GaAs'][1]:.3e}")
print(f"Energy step at E = kT, ten across = {step * HARTREE_EV:.4f} eV "
      f"({step / KT:.3f} kT)")
print(f"Smooth sum rms error, r = 0, ten across = {100*smooth_constant:.1e} %")
print(f"Smooth sum rms error, r = -1/2, ten across = "
      f"{100 * smooth_acoustic:.3f} %")
print(f"Gaussian broadening of energy delta = {BROADENING_EV:.3f} eV")
print(f"Delta sum rms error, ten across = {100 * delta_ten:.2f} %")
print(f"Delta sum rms error, thirty across = {100 * delta_thirty:.4f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 300 K; kT = 0.02585 eV
Window 5 kT = 0.1293 eV
Mobility share below 5 kT, r = -0.5: formula 0.9596, k-space sum 0.9596
Mobility share below 5 kT, r = +0.0: formula 0.9248, k-space sum 0.9248
Mobility share below 5 kT, r = +0.5: formula 0.8753, k-space sum 0.8754
Si: a = 5.4 angstrom, masses = (0.92, 0.19, 0.19) m_e, valleys = 6
Si: zone volume = 6.301 angstrom^-3
Si: largest, smallest semi-axis = 0.1767, 0.0803 angstrom^-1
Si: zone fraction = 4.542e-03 (1 part in 220)
Si: N before rounding = 115.0; mesh N = 116
Si: mesh points in whole zone = 1560896
Si: points in window, formula = 7090, counted = 7094
Si: steps across pocket along a primitive vector = 10.8
GaAs: a = 5.7 angstrom, masses = (0.067, 0.067, 0.067) m_e, valleys = 1
GaAs: zone volume = 5.358 angstrom^-3
GaAs: largest, smallest semi-axis = 0.0477, 0.0477 angstrom^-1
GaAs: zone fraction = 8.473e-05 (1 part in 11802)
GaAs: N before rounding = 183.5; mesh N = 184
GaAs: mesh points in whole zone = 6229504
GaAs: points in window, formula = 528, counted = 529
GaAs: steps across pocket along a primitive vector = 9.2
Window 3 kT: share (r=0) 0.694; Si F 2.11e-03, N 148; GaAs F 3.94e-05, N 237
Window 5 kT: share (r=0) 0.925; Si F 4.54e-03, N 115; GaAs F 8.47e-05, N 184
Window 8 kT: share (r=0) 0.993; Si F 9.19e-03, N 91; GaAs F 1.71e-04, N 145
Si valley position / Gamma-X distance = 0.85
Si valley-to-X distance = 0.1745 angstrom^-1
Si long semi-axis / distance to X = 1.012
GaAs nonparabolicity alpha = 0.6 eV^-1
GaAs nonparabolic zone fraction = 9.478e-05; N before rounding = 176.8
GaAs nonparabolic points counted at N = 184: 593
Phonon/electron pocket volume ratio, discretized = 7.75
GaAs phonon zone fraction (8 F) = 6.778e-04
Energy step at E = kT, ten across = 0.0231 eV (0.894 kT)
Smooth sum rms error, r = 0, ten across = 3.6e-11 %
Smooth sum rms error, r = -1/2, ten across = 0.089 %
Gaussian broadening of energy delta = 0.005 eV
Delta sum rms error, ten across = 5.19 %
Delta sum rms error, thirty across = 0.0234 %
ALL CHECKS PASSED
```
